**Threshold law for exothermic electron attachment**

For wave number $k\to0$, the attachment cross section in partial wave $l$ is $\sigma_l\to4\pi Na^2(ka)^{2l-1}(-\mathrm{Im}\,\Lambda_0)/\{[(2l-1)!!]^2|\Lambda_0+l|^2\}$. Here $a$ encloses the short-range forces, $N$ is the number of coupled components, and $\Lambda_0$ is the zero-energy value of $a\psi'(a)/\psi(a)$ for the inner electron wave $\psi$ with outgoing fragments. The program solves a coupled model of electron and fragment motion and takes the cross section from the fragment flux. It asserts the plane-wave flux, unitarity, the matching formula, the smoothness of the logarithmic derivative, and the threshold exponent and prefactor for $l=0$ to 3. It also asserts the extra power of $k$ at zero energy release, the effect of three kinds of long-range tail, the low-temperature Maxwell average and the convergence of the fragment grid. In the $p$-wave example the law agrees with the short-range model within 1% from 1 to 30 meV, and lies about 9% above it at 60 meV. Polarization and quadrupole tails that start at $r=a$ raise the example's cross section by a factor of about 2.4 at fixed inner solution, while the local exponent at 1 and 10 meV stays close to 1. This factor is specific to the model, since it depends strongly on the radius where the tails start and on the sign of the quadrupole moment.

## Verification by program

```python
"""
Result under test: exothermic electron attachment through partial wave l obeys
  sigma_l -> N 4 pi a^2 (ka)^(2l-1)/[(2l-1)!!]^2 * (-Im L0)/|L0+l|^2   as k -> 0.
k: electron wave number; a: radius enclosing the short-range forces;
L: a psi'(a)/psi(a) of the inner solution with outgoing fragments; L0: L at E=0;
N: number of coupled components m (2l+1 for a spherical target).
Model: electron wave psi(r) times the vibrational ground state zeta(x), coupled
to a compact electronic state phi(r) times a fragment wave chi(x):
  (E-H_el) psi = g <zeta|chi>,  (E-H_frag) chi = zeta <g|psi>,  g = coupling*phi.
The reference cross section is the outgoing fragment flux per incident flux.
Energies are in eV and lengths in nm unless a printed label says otherwise.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import (spherical_jn, spherical_yn, roots_genlaguerre,
                           gamma, gammaincc, eval_legendre)

# Round model parameters
radius = 0.25             # nm
well_depth = 0.5          # eV
coupling = 0.6            # eV
mass_u = 18.0             # reduced fragment mass, atomic mass units
energy_release = 1.0      # eV
vertical_energy = 0.1     # eV, ion curve at the neutral equilibrium distance
curve_decay = 30.0        # 1/nm
vibrational_quantum = 0.07  # eV
bond_length = 0.20        # nm
polarizability = 0.005    # nm^3, polarizability volume
quadrupole = 0.007        # e nm^2
gas_temperature = 300.0   # K
pressure_mtorr = 10.0

c_el = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
c_frag = c_el * const.m_e / (mass_u * const.atomic_mass)
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
vib_width = np.sqrt(2 * c_frag / vibrational_quantum)

# Chebyshev grid, derivative matrix and quadrature weights on [0, radius]
order = 40
index = np.arange(order + 1)
nodes = np.cos(np.pi * index / order)
signs = np.ones(order + 1)
signs[[0, -1]] = 2
signs *= (-1.0)**index
derivative = np.outer(signs, 1 / signs)
derivative /= nodes[:, None] - nodes + np.eye(order + 1)
derivative -= np.diag(derivative.sum(axis=1))
derivative *= 2 / radius
r_grid = radius * (1 + nodes) / 2
moments = np.array([2 / (1 - j**2) if j % 2 == 0 else 0.0 for j in range(order + 1)])
weights = np.linalg.solve(np.polynomial.chebyshev.chebvander(nodes, order).T,
                          moments) * radius / 2


def wave_number(energy):
    return np.sqrt(energy / c_el)


@lru_cache(maxsize=None)
def fragment_response(energy, release, points):
    """Return <zeta|chi> and Im(chi* chi') for a unit source zeta."""
    left, right = -0.04, 0.40
    step = (right - left) / points
    x = left + step * np.arange(1, points + 1)
    curve = -release + (release + vertical_energy) * (
        np.exp(-curve_decay * x) - np.exp(-curve_decay * x[-1]))
    zeta = np.exp(-x**2 / (2 * vib_width**2)) / (np.pi * vib_width**2)**0.25
    hop = c_frag / step**2
    angle = 2 * np.arcsin(np.sqrt((energy + release) / (4 * hop)))
    bands = np.zeros((3, points), dtype=complex)
    bands[0, 1:] = hop
    bands[2, :-1] = hop
    bands[1] = energy - curve - 2 * hop
    bands[1, -1] += hop * np.exp(1j * angle)
    chi = solve_banded((1, 1), bands, zeta.astype(complex))
    return step * np.sum(zeta * chi), abs(chi[-1])**2 * np.sin(angle) / step


def inner_solution(l, energy, release=energy_release, points=8800):
    """For psi(a)=1 return L and the fragment flux divided by hbar/m_e."""
    response, unit_flux = fragment_response(float(energy), float(release), points)
    phi = (r_grid / radius)**(l + 1) * (1 - r_grid / radius)
    g = coupling * phi / np.sqrt(np.sum(weights * phi**2))
    matrix = c_el * derivative @ derivative + (energy + well_depth) * np.eye(order + 1)
    inside = slice(1, order)
    block = matrix[inside, inside] - np.diag(c_el * l * (l + 1) / r_grid[inside]**2)
    solved = np.linalg.solve(block, np.column_stack((-matrix[inside, 0], g[inside])))
    psi_free = np.zeros(order + 1)
    psi_source = np.zeros(order + 1)
    psi_free[0] = 1
    psi_free[inside] = solved[:, 0]
    psi_source[inside] = solved[:, 1]
    overlap_free = np.sum(weights * g * psi_free)
    overlap_source = np.sum(weights * g * psi_source)
    overlap = overlap_free / (1 - response * overlap_source)
    psi = psi_free + response * overlap * psi_source
    log_derivative = radius * (derivative[0] @ psi)
    return log_derivative, c_frag / c_el * abs(overlap)**2 * unit_flux


def free_outgoing(l, k, r):
    z = k * r
    h = spherical_jn(l, z) + 1j * spherical_yn(l, z)
    dh = spherical_jn(l, z, derivative=True) + 1j * spherical_yn(l, z, derivative=True)
    return z * h, k * (h + z * dh)


def outgoing_wave(l, k, tail=None):
    """Unit-amplitude outgoing wave and its slope at r=a, with an optional tail."""
    if tail is None:
        return free_outgoing(l, k, radius)
    far = 60 / k

    def slope(r, y):
        return [y[1], (l * (l + 1) / r**2 + tail(r) / c_el - k**2) * y[0]]

    run = solve_ivp(slope, (far, radius), np.array(free_outgoing(l, k, far)),
                    method="DOP853", rtol=1e-9, atol=1e-12)
    assert run.success
    return run.y[0, -1], run.y[1, -1]


def attachment_probability(l, energy, tail=None, release=energy_release, points=8800):
    k = wave_number(energy)
    log_derivative, fragment_flux = inner_solution(l, energy, release, points)
    out, dout = outgoing_wave(l, k, tail)
    incoming = (dout - log_derivative / radius * out) / (2j * k)
    return fragment_flux / (k * abs(incoming)**2)


def cross_section(l, energy, components, tail=None):
    return components * np.pi / wave_number(energy)**2 * attachment_probability(
        l, energy, tail)


def wigner_cross_section(l, energy, components):
    threshold = inner_solution(l, 0.0)[0]
    double_factorial = np.prod(np.arange(1, 2 * l, 2)) if l else 1
    return (components * 4 * np.pi * radius**2
            * (wave_number(energy) * radius)**(2 * l - 1) / double_factorial**2
            * (-threshold.imag) / abs(threshold + l)**2)


def local_exponent(l, energy, tail=None, release=energy_release):
    factor = 1.1
    upper = attachment_probability(l, energy * factor, tail, release)
    lower = attachment_probability(l, energy / factor, tail, release)
    return np.log(upper / lower) / np.log(factor) - 2


def speed_cm(energy):
    return 100 * np.sqrt(2 * energy * const.e / const.m_e)


def thermal_rate(l, temperature_ev, components):
    """Maxwell average of the model cross section times speed, cm^3/s."""
    x, w = roots_genlaguerre(24, 0.5)
    values = [cross_section(l, t * temperature_ev, components) * 1e-14
              * speed_cm(t * temperature_ev) for t in x]
    return np.dot(w, values) / gamma(1.5)


def wigner_rate(l, temperature_ev, components):
    return (wigner_cross_section(l, temperature_ev, components) * 1e-14
            * speed_cm(temperature_ev) * gamma(l + 1.5) / gamma(1.5))


def polarization_tail(r):
    return -coulomb * polarizability / (2 * r**4)


def combined_tail(r):
    # The diagonal angular factor of P2 for l=1, m=0 is 2/5.
    return polarization_tail(r) - 0.4 * coulomb * quadrupole / r**3


# Incoming plane-wave flux in each partial wave, by angular quadrature
angle_cos, angle_weight = np.polynomial.legendre.leggauss(40)
for l in range(4):
    k, r = 2.0, 1.5
    wave = np.exp(1j * k * r * angle_cos)
    projector = (2 * l + 1) / 2 * angle_weight * eval_legendre(l, angle_cos)
    u = r * np.sum(projector * wave)
    du = np.sum(projector * (1 + 1j * k * r * angle_cos) * wave)
    out, dout = free_outgoing(l, k, r)
    incoming = (u * dout - du * out) / (2j * k)
    area = 4 * np.pi * abs(incoming)**2 / (2 * l + 1)
    assert np.isclose(area, (2 * l + 1) * np.pi / k**2, rtol=1e-9)

# Unitarity and the matching formula against the fragment flux
for l in range(3):
    energy = 0.3
    k = wave_number(energy)
    L = inner_solution(l, energy)[0]
    out, dout = outgoing_wave(l, k)
    incoming = (dout - L / radius * out) / (2j * k)
    reflected = (np.conj(dout) - L / radius * np.conj(out)) / (2j * k)
    flux_probability = attachment_probability(l, energy)
    assert np.isclose(1 - abs(reflected / incoming)**2, flux_probability, rtol=1e-5)
    outer = radius * dout / out
    matched = 4 * outer.imag * (-L.imag) / abs(L - outer)**2
    assert np.isclose(matched, flux_probability, rtol=1e-5)

# Small-k penetrability and shift, smoothness of L, exponent and prefactor
exponents = []
for l in range(4):
    k = 0.01 / radius
    out, dout = outgoing_wave(l, k)
    outer = radius * dout / out
    odd_product = np.prod(np.arange(1, 2 * l, 2)) if l else 1
    assert np.isclose(outer.imag, 0.01**(2 * l + 1) / odd_product**2, rtol=1e-3)
    assert abs(outer.real + l) < 1e-3
    L_zero, L_one, L_two = [inner_solution(l, e)[0] for e in (0.0, 1e-4, 2e-4)]
    assert L_zero.imag < 0
    assert abs((L_two - L_zero) / (L_one - L_zero) - 2) < 0.02
    exponents.append(local_exponent(l, 1e-8))
    assert abs(exponents[-1] - (2 * l - 1)) < 3e-3
    assert np.isclose(cross_section(l, 1e-8, 2 * l + 1),
                      wigner_cross_section(l, 1e-8, 2 * l + 1), rtol=3e-3)

# With no energy release the s-wave fragment flux adds one power of k.
thermoneutral_exponent = local_exponent(1, 1e-10, release=0.0)
assert abs(thermoneutral_exponent - 2) < 0.02

# Long-range tails: r^-4 and r^-3 keep the threshold exponent, r^-2 changes it.
free_numeric = attachment_probability(1, 0.01, lambda r: 0.0)
assert np.isclose(free_numeric, attachment_probability(1, 0.01), rtol=1e-5)
for l in range(3):
    assert abs(local_exponent(l, 1e-7, polarization_tail) - (2 * l - 1)) < 0.01
assert abs(local_exponent(1, 1e-7, combined_tail) - 1) < 0.01
inverse_square = 0.5
effective_l = (-1 + np.sqrt(1 + 4 * (2 - inverse_square))) / 2
dipole_like_exponent = local_exponent(1, 1e-6, lambda r: -c_el * inverse_square / r**2)
assert abs(dipole_like_exponent - (2 * effective_l - 1)) < 0.01

# Maxwell average and fragment-grid convergence
for l in range(3):
    assert np.isclose(thermal_rate(l, 1e-7, 1), wigner_rate(l, 1e-7, 1), rtol=5e-3)
coarse = attachment_probability(1, 0.01)
fine = attachment_probability(1, 0.01, points=17600)
assert np.isclose(coarse, fine, rtol=5e-3)

# Worked p-wave example with one coupled component
threshold = inner_solution(1, 0.0)[0]
kt = const.k * gas_temperature / const.e
density = pressure_mtorr * 1e-3 * const.torr / (const.k * gas_temperature) * 1e-6
full_rate = thermal_rate(1, kt, 1)
law_rate = wigner_rate(1, kt, 1)
sigma_ten = cross_section(1, 0.01, 1)
print(f"Radius a = {radius:.2f} nm; inner well depth = {well_depth:.1f} eV")
print(f"Electronic coupling = {coupling:.1f} eV; fragment reduced mass = {mass_u:.0f} u")
print(f"Energy release = {energy_release:.1f} eV; vertical ion energy = {vertical_energy:.1f} eV")
print(f"Ion-curve decay constant = {curve_decay:.0f} nm^-1")
print(f"Vibrational quantum = {vibrational_quantum:.2f} eV; bond length = {bond_length:.2f} nm")
print(f"hbar^2/(2 m_e) = {c_el:.6f} eV nm^2")
print(f"Vibrational width parameter = {vib_width:.5f} nm")
for l, value in enumerate(exponents):
    print(f"Exponent of k from fragment flux at 1e-8 eV, l={l}: {value:.4f} (no unit)")
print(f"Exponent for l=1 with zero energy release: {thermoneutral_exponent:.4f} (no unit)")
print(f"Inverse-square test strength b = {inverse_square:.1f} (no unit)")
print(f"Effective l in this test = {effective_l:.4f} (no unit)")
print(f"Exponent with this tail: computed {dipole_like_exponent:.4f}, "
      f"predicted {2 * effective_l - 1:.4f} (no unit)")
print(f"p-wave L0: real {threshold.real:.4f}, imaginary {threshold.imag:.4f} (no unit)")
print(f"Absorption factor -Im(L0)/|L0+1|^2 = "
      f"{-threshold.imag / abs(threshold + 1)**2:.5f} (no unit)")
for energy in (0.001, 0.003, 0.01, 0.03, 0.06):
    sigma = cross_section(1, energy, 1)
    law = wigner_cross_section(1, energy, 1)
    print(f"E={1000 * energy:.0f} meV: ka={wave_number(energy) * radius:.4f}, "
          f"sigma={sigma:.4e} nm^2, Wigner={law:.4e} nm^2, ratio={sigma / law:.4f}")
print(f"Main cross section at 10 meV = {sigma_ten * 1e-14:.3e} cm^2")
print(f"Polarizability volume = {polarizability:.3f} nm^3; quadrupole = {quadrupole:.3f} e nm^2")
for energy in (0.001, 0.01, 0.06):
    base = cross_section(1, energy, 1)
    polar = cross_section(1, energy, 1, polarization_tail)
    both = cross_section(1, energy, 1, combined_tail)
    print(f"E={1000 * energy:.0f} meV: sigma ratio to short-range model: "
          f"polarization {polar / base:.4f}, with quadrupole {both / base:.4f}")
    print(f"E={1000 * energy:.0f} meV: local exponent: short-range "
          f"{local_exponent(1, energy):.4f}, polarization "
          f"{local_exponent(1, energy, polarization_tail):.4f}, with quadrupole "
          f"{local_exponent(1, energy, combined_tail):.4f}")
print(f"Gas and electron temperature = {gas_temperature:.0f} K; k_B T = {1000 * kt:.2f} meV")
print(f"Rate coefficient from full model = {full_rate:.3e} cm^3/s")
print(f"Rate coefficient from Wigner law = {law_rate:.3e} cm^3/s")
print(f"Wigner rate / full-model rate = {law_rate / full_rate:.4f} (no unit)")
print(f"Pressure = {pressure_mtorr:.0f} mTorr; gas density = {density:.3e} cm^-3")
print(f"Electron attachment lifetime, full model = {1e6 / (density * full_rate):.3f} us")
above = gammaincc(2.5, vibrational_quantum / kt)
print(f"Wigner-rate share above first vibrational threshold = {100 * above:.1f} %")
hot = np.exp(-vibrational_quantum / kt)
print(f"Harmonic population outside vibrational ground state = {100 * hot:.1f} %")
rotational_constant = c_frag / bond_length**2
typical_j = np.sqrt(kt / (2 * rotational_constant))
rotation_step = (4 * typical_j + 6) * rotational_constant
print(f"Rotational constant = {1000 * rotational_constant:.4f} meV; "
      f"typical J = {typical_j:.1f} (no unit)")
print(f"Typical rotational step J to J+2 = {1000 * rotation_step:.2f} meV")
print("finished without a failed check")
```

Running it gives:

```
Radius a = 0.25 nm; inner well depth = 0.5 eV
Electronic coupling = 0.6 eV; fragment reduced mass = 18 u
Energy release = 1.0 eV; vertical ion energy = 0.1 eV
Ion-curve decay constant = 30 nm^-1
Vibrational quantum = 0.07 eV; bond length = 0.20 nm
hbar^2/(2 m_e) = 0.038100 eV nm^2
Vibrational width parameter = 0.00576 nm
Exponent of k from fragment flux at 1e-8 eV, l=0: -1.0002 (no unit)
Exponent of k from fragment flux at 1e-8 eV, l=1: 1.0000 (no unit)
Exponent of k from fragment flux at 1e-8 eV, l=2: 3.0000 (no unit)
Exponent of k from fragment flux at 1e-8 eV, l=3: 5.0000 (no unit)
Exponent for l=1 with zero energy release: 2.0000 (no unit)
Inverse-square test strength b = 0.5 (no unit)
Effective l in this test = 0.8229 (no unit)
Exponent with this tail: computed 0.6458, predicted 0.6458 (no unit)
p-wave L0: real 1.5157, imaginary -0.6216 (no unit)
Absorption factor -Im(L0)/|L0+1|^2 = 0.09257 (no unit)
E=1 meV: ka=0.0405, sigma=2.9480e-03 nm^2, Wigner=2.9446e-03 nm^2, ratio=1.0011
E=3 meV: ka=0.0702, sigma=5.1159e-03 nm^2, Wigner=5.1002e-03 nm^2, ratio=1.0031
E=10 meV: ka=0.1281, sigma=9.3715e-03 nm^2, Wigner=9.3117e-03 nm^2, ratio=1.0064
E=30 meV: ka=0.2218, sigma=1.5974e-02 nm^2, Wigner=1.6128e-02 nm^2, ratio=0.9904
E=60 meV: ka=0.3137, sigma=2.0879e-02 nm^2, Wigner=2.2809e-02 nm^2, ratio=0.9154
Main cross section at 10 meV = 9.372e-17 cm^2
Polarizability volume = 0.005 nm^3; quadrupole = 0.007 e nm^2
E=1 meV: sigma ratio to short-range model: polarization 1.7543, with quadrupole 2.4301
E=1 meV: local exponent: short-range 1.0022, polarization 1.0048, with quadrupole 1.0046
E=10 meV: sigma ratio to short-range model: polarization 1.7666, with quadrupole 2.4427
E=10 meV: local exponent: short-range 1.0022, polarization 1.0124, with quadrupole 1.0074
E=60 meV: sigma ratio to short-range model: polarization 1.7749, with quadrupole 2.4122
E=60 meV: local exponent: short-range 0.5820, polarization 0.5703, with quadrupole 0.5245
Gas and electron temperature = 300 K; k_B T = 25.85 meV
Rate coefficient from full model = 1.893e-09 cm^3/s
Rate coefficient from Wigner law = 2.142e-09 cm^3/s
Wigner rate / full-model rate = 1.1316 (no unit)
Pressure = 10 mTorr; gas density = 3.219e+14 cm^-3
Electron attachment lifetime, full model = 1.642 us
Wigner-rate share above first vibrational threshold = 36.7 %
Harmonic population outside vibrational ground state = 6.7 %
Rotational constant = 0.0290 meV; typical J = 21.1 (no unit)
Typical rotational step J to J+2 = 2.62 meV
finished without a failed check
```
